# Ruby R1 line as a pressure gauge: how do I get the two calibration constants and their errors?

## Question

I want to use the ruby R1 line to read the pressure on hafnium oxide powder in a static cell. For calibration I have the line at zero pressure and at three pressures given by an independent standard, all at one temperature. The readings are made up for this exercise and rounded as data are:

| Reading | Wavelength (nm) | Pressure (GPa) |
|---|---|---|
| zero | 694.24 | 0 |
| 1 | 702.98 | 25.1 |
| 2 | 725.57 | 100.2 |
| 3 | 714.12 | 59.9 |
| with hafnium oxide | 720.43 | wanted |

Each wavelength has a standard uncertainty of 0.02 nm, and each nonzero pressure one of 0.5 %. All errors are independent.

I would like to use

$$P=\frac{A}{B}\left[\left(\frac{\lambda}{\lambda_0}\right)^{B}-1\right].$$

1. Where does this form come from, and what do $A$ and $B$ say about the host crystal?
2. What are $A$ and $B$, and how do the reading errors enter them?
3. What is the pressure on the hafnium oxide?
4. I also put a parabola $P=A_q x(1+m_q x)$, with $x=\lambda/\lambda_0-1$, through readings 1 and 2. I was told that $m=(B-1)/2$. Can I get $B$ that way?

## Answer

**In short:** readings 1 and 2 fix $A$ and $B$, reading 3 tests the result, and the errors of $A$ and $B$ must be carried together. The parabola through finite shifts gives a different $B$.

### 1. Where the form comes from

Take two premises at fixed temperature. The line follows the host volume as $\lambda\propto V^{-g}$ with constant $g>0$, and the isothermal bulk modulus is linear in pressure, $K=K_0+K_0'P$ (Murnaghan). Since $d\ln V=-dP/K$,

$$\ln\frac{\lambda}{\lambda_0}=g\int_0^P\frac{dp}{K_0+K_0'p}=\frac{g}{K_0'}\ln\left(1+\frac{K_0'P}{K_0}\right).$$

Solving for $P$ gives your formula with

$$A=\frac{K_0}{g},\qquad B=\frac{K_0'}{g}.$$

With $u=\ln(\lambda/\lambda_0)$ the same statement reads

$$\frac{dP}{du}=A+BP .$$

At zero pressure this gives $A=\lambda_0/(d\lambda/dP)_0$. So $A$ is the initial stiffness of the gauge, and $B$ is the rate at which it stiffens.

### 2. Solving for the constants

Dividing the formula at reading 2 by the formula at reading 1 removes $A$:

$$\frac{P_2}{P_1}=\frac{e^{Bu_2}-1}{e^{Bu_1}-1}.$$

To see whether this has one solution, write $\ln P=\ln A+\ln[(e^{Bu}-1)/B]$ and define the two sensitivities

$$G(u)=\frac{\partial\ln P}{\partial B}=\frac{u}{1-e^{-Bu}}-\frac1B,\qquad
S(u)=\frac{\partial\ln P}{\partial u}=\frac{B}{1-e^{-Bu}}.$$

The slope of $G$ is

$$\frac{dG}{du}=\frac{1-(1+Bu)e^{-Bu}}{(1-e^{-Bu})^2}>0,$$

because $e^{z}>1+z$ for $z>0$. Hence $G_2>G_1$, and the right side of the ratio equation rises steadily with $B$. It starts from $u_2/u_1$ as $B\to0$ and grows without bound. Here $u_2/u_1$ is 3.53 and the measured $P_2/P_1$ is 3.99, which is larger, so there is one positive root:

- $B$ = 7.54
- $A=BP_1/(e^{Bu_1}-1)$ = 1913 GPa
- initial line shift $\lambda_0/A$ = 0.363 nm/GPa

### 3. How the reading errors enter

Let $p_i=\delta P_i/P_i$ and $\ell_i=\delta\lambda_i/\lambda_i$ be small relative errors. Since $\delta u_i=\ell_i-\ell_0$, the formula at each calibration reading gives, to first order,

$$p_i=\delta\ln A+G_i\,\delta B+S_i(\ell_i-\ell_0).$$

Collect the reading errors in $\varepsilon_i=p_i-S_i(\ell_i-\ell_0)$. The two equations for $i=1,2$ then yield

$$\delta B=\frac{\varepsilon_2-\varepsilon_1}{G_2-G_1},\qquad
\delta\ln A=\frac{G_2\varepsilon_1-G_1\varepsilon_2}{G_2-G_1}.$$

The difference $G_2-G_1$ is 0.0169, so a 1 % error in the ratio $P_2/P_1$ moves $B$ by 0.59. This is how two closely spaced pressures would spoil $B$: the denominator would shrink towards zero.

Raising one reading at a time by its standard uncertainty gives this budget:

| Reading raised | Change in $B$ | Change in $A$ (GPa) |
|---|---|---|
| $P_1$ | -0.295 | 13.2 |
| $P_2$ | 0.295 | -3.6 |
| $\lambda_1$ | 0.141 | -6.3 |
| $\lambda_2$ | -0.043 | 0.5 |
| $\lambda_0$ | -0.097 | 5.8 |

The zero reading enters both $u_1$ and $u_2$, so it has one row, with its two effects added before squaring. Adding each column in quadrature gives

- $B$ = 7.54 ± 0.45
- $A$ = 1913 ± 16 GPa

In every row the two changes have opposite signs. The errors of $A$ and $B$ are therefore anticorrelated. The sum of the row products, divided by the two standard uncertainties, gives a correlation coefficient of -0.88.

### 4. The check and the wanted pressure

For a later reading at $u$, insert $\delta\ln A$ and $\delta B$ into $\delta\ln P$:

$$\delta\ln P=S(\ell-\ell_0)+w_1\varepsilon_1+w_2\varepsilon_2,$$

$$w_1=\frac{G_2-G}{G_2-G_1},\qquad w_2=\frac{G-G_1}{G_2-G_1},\qquad w_1+w_2=1.$$

Between the two calibration readings both weights lie between 0 and 1, because $G$ rises with $u$. Beyond reading 2, $w_1$ is negative and $w_2$ exceeds 1, so the error of $P_2$ is amplified.

Let $s_p$ be the relative uncertainty of a standard pressure and $s_i$ that of a wavelength. Collecting the coefficient of each independent error gives

$$\sigma_{\ln P}^2=(w_1^2+w_2^2)s_p^2+(w_1S_1s_1)^2+(w_2S_2s_2)^2+(Ss)^2+(w_1S_1+w_2S_2-S)^2s_0^2 .$$

**Reading 3.** The calibrated formula predicts 60.2 GPa, and the standard gave 59.9 GPa. The difference, standard minus prediction, is -0.30 GPa. Its standard uncertainty, with the pressure error of reading 3 added in quadrature, is 0.38 GPa. The reading agrees with the formula within that uncertainty.

**Hafnium oxide.** The weights are $w_1$ = 0.23 and $w_2$ = 0.77, and the result is

$P$ = 81.7 ± 0.3 GPa.

If you treated $A$, $B$, $\lambda$ and $\lambda_0$ as independent, you would get ± 1.0 GPa instead. That is more than twice the correct uncertainty, so quote the correlation along with $A$ and $B$.

**What the check cannot see.** Suppose the standard reads every pressure wrong by the same fraction $p$. Then $\varepsilon_1=\varepsilon_2=p$, which gives $\delta B=0$ and $\delta\ln A=p$. Every inferred pressure is off by $p$, but so is $P_3$, and their relative difference stays the same. An error of this kind has to be added separately to $A$ and to $P$.

### 5. Why the parabola gives another $B$

Expanding the formula at small $x$,

$$\frac{P}{x}=A\left[1+\frac{B-1}{2}x+\frac{(B-1)(B-2)}{6}x^2+\dots\right].$$

So $m=(B-1)/2$ is right for a parabola that matches the curve at zero shift to second order. Yours instead passes through two readings at finite shift. It replaces $P/x$ by the straight line through those points, and that line absorbs part of the $x^2$ term. With $c=(B-1)(B-2)/6$ and higher terms dropped,

$$m_q\approx\frac{(B-1)/2+c\,(x_1+x_2)}{1-c\,x_1x_2}.$$

| Quantity | Value |
|---|---|
| $(B-1)/2$ from the root above | 3.27 |
| $m_q$ from your parabola | 3.65 |
| $m_q$ predicted by the last formula | 3.63 |
| $B$ if you set $m_q=(B-1)/2$ | 8.31 |

The last two values of $m_q$ agree within 1 %, so the $x^2$ term explains the discrepancy. The $B$ obtained from the parabola is too high by more than the standard uncertainty found in section 3. Solve the ratio equation instead.

### 6. What you learn about the host

Multiplying $g$, $K_0$ and $K_0'$ by one common factor leaves $A$ and $B$ unchanged. Wavelengths and pressures therefore cannot give the three quantities separately. Under the premises of section 1 they do give one host ratio,

$$\frac{K_0}{K_0'}=\frac AB .$$

Its relative variance must include the covariance:

$$\sigma_{\ln(A/B)}^2=\sigma_{\ln A}^2+\frac{\sigma_B^2}{B^2}-\frac{2\,\mathrm{cov}(\ln A,B)}{B}.$$

The covariance is negative, so the last term adds to the uncertainty. The result is 254 ± 17 GPa.

This ratio belongs to the model with constant $g$. If $g$ varies with compression, the line obeys $dP/du=K/g$, and the choice $g(P)=K(P)/(A+BP)$ reproduces the same pressure scale for any positive $K(P)$. Agreement at reading 3 thus supports the scale without showing that $g$ is constant. To find $g$ you need the host volume as well: $g=u/\ln(V_0/V)$ at one reading, and the same value at a second reading if the premise holds.

### 7. Comparison with the values behind the table

The readings were made with the assumed values $A$ = 1904 GPa and $B$ = 7.665. The pressures were computed at the tabulated wavelengths, then shifted by less than their stated uncertainties and rounded. Both inferred constants lie within one standard uncertainty of these values.